# Why is the Lyapunov exponent of the Aubry–André chain the same at every energy of the spectrum?

**Question**

I model a long row of gate-defined quantum dots in a semiconductor. It holds one electron and has one orbital per dot. Neighbouring dots are coupled by a hopping amplitude $t$, and the gates set the energy of dot $n$ to $V\cos(2\pi bn+\varphi)$, so that

$$t(\psi_{n+1}+\psi_{n-1})+V\cos(2\pi bn+\varphi)\,\psi_n=E\psi_n ,\qquad b=\frac{\sqrt5-1}{2}.$$

My assumed model parameters are $t$ = 0.02 meV, a dot pitch $a$ = 80 nm, and two gate settings, $V$ = 0.06 meV and $V$ = 0.03 meV.

I know that a Fourier transform exchanges hopping and potential, so it turns $V/2t$ into $2t/V$. That relates two chains to each other. How does it fix the Lyapunov exponent of either one, and why does $E$ drop out? Can the answer be confirmed without using the duality?

---

**Answer**

Take $t,V>0$, an infinite chain and irrational $b$, and write $\lambda=V/2t$. The result is

$$\boxed{\gamma(E)=\max(0,\ln\lambda)\quad\text{for every }E\text{ in the spectrum}}$$

So $\gamma=\ln(V/2t)$ for $V>2t$, and $\gamma=0$ for $V<2t$. Duality alone gives the difference between the exponents of two dual chains. A second argument has to show that one of the two vanishes. Route 1 supplies that argument through localised states. Route 2 does without duality and works with periodic approximants.

## Conventions

With $\theta_n=2\pi bn+\varphi$, the equation in transfer-matrix form is

$$\begin{pmatrix}\psi_{n+1}\\ \psi_n\end{pmatrix}=T_n\begin{pmatrix}\psi_n\\ \psi_{n-1}\end{pmatrix},\qquad T_n=\begin{pmatrix}E/t-2\lambda\cos\theta_n&-1\\1&0\end{pmatrix}.$$

The Lyapunov exponent is the growth rate per site, averaged over the phase:

$$\gamma(E)=\lim_{N\to\infty}\frac1N\int_0^{2\pi}\frac{d\varphi}{2\pi}\,\ln\lVert T_N\cdots T_1\rVert .$$

Since $\det T_n=1$, each norm is at least 1, and therefore $\gamma\ge0$. For irrational $b$ the spectrum does not depend on $\varphi$.

## Route 1: duality and the Thouless formula

**Step 1: the two chains have the same density of states.** Define the shift $(U\psi)_n=\psi_{n+1}$ and the phase operator $(W\psi)_n=e^{i\theta_n}\psi_n$. Then

$$H=t(U+U^{-1})+\frac V2(W+W^{-1}),\qquad UW=e^{2\pi ib}\,WU .$$

The replacement $U\to W$, $W\to U^{-1}$ preserves the commutation rule, because $WU^{-1}=e^{2\pi ib}U^{-1}W$. It turns $H$ into

$$H'=\frac V2(U+U^{-1})+t(W+W^{-1}).$$

This is the same kind of chain with $t'=V/2$ and $V'=2t$. Hence $V'/2t'=2t/V=1/\lambda$.

Let $\nu$ be the density-of-states measure per site. Its $k$-th moment is the phase average of the diagonal element $(H^k)_{00}$. Use the commutation rule to write $H^k=\sum_{p,q}c_{pq}W^pU^q$. A term with $q\neq0$ has no diagonal element, and a term with $q=0$, $p\neq0$ averages to zero over $\varphi$. The moment is therefore $c_{00}$.

The same coefficients give $H'^k=\sum_{p,q}c_{pq}U^{-p}W^q$, whose averaged diagonal element is again $c_{00}$. All moments agree. Both measures have bounded support, so $\nu=\nu'$. The spectrum is the support of $\nu$, so the spectra agree too.

**Step 2: the Thouless formula turns this into a relation between exponents.** Start a solution with $\psi_0=0$, $\psi_1=1$. Expanding a determinant along its last row reproduces the recursion, which gives

$$\psi_{N+1}=\frac{\det(E-H_N)}{t^N},$$

where $H_N$ is the chain cut to sites $1,\dots,N$. The logarithm of the determinant is a sum over eigenvalues. The corresponding infinite-chain statement is the Thouless formula, a theorem for bounded ergodic potentials:

$$\gamma(E)=\int\ln|E-E'|\,d\nu(E')-\ln t .$$

For the dual chain the integral is the same and $\ln t$ is replaced by $\ln(V/2)$. Subtraction gives

$$\gamma(E)=\gamma'(E)+\ln\frac{V}{2t}. \tag{1}$$

Because $\gamma'\ge0$, it follows that $\gamma\ge\ln\lambda$. What remains is to show that $\gamma'=0$ on the spectrum when $\lambda>1$.

**Step 3: a localised state forces the dual exponent to vanish.** Let $\lambda>1$, and let $\psi$ be an eigenfunction at energy $E$ and phase $\varphi$ with $\sum_n|\psi_n|<\infty$. Define the continuous function

$$u(x)=\sum_n\psi_ne^{inx}.$$

Multiply the chain equation by $e^{inx}$ and sum over $n$. The hopping terms give $2t\cos x\,u(x)$, and the potential shifts the argument:

$$\frac V2\left[e^{i\varphi}u(x+2\pi b)+e^{-i\varphi}u(x-2\pi b)\right]+2t\cos x\,u(x)=Eu(x).$$

Now choose any phase $k$ and set $f_m=e^{i\varphi m}u(2\pi bm+k)$. The last equation becomes

$$\frac V2(f_{m+1}+f_{m-1})+2t\cos(2\pi bm+k)f_m=Ef_m .$$

So $f$ solves the dual chain at the same energy, for every dual phase $k$. It has two properties:

- It is bounded, since $|f_m|\le\sum_n|\psi_n|$.
- It does not decay. The points $2\pi bm+k$ with $m>0$ are dense on the circle, so $|f_m|$ exceeds half the maximum of $|u|$ for infinitely many $m>0$.

Suppose $\gamma'(E)>0$. By Oseledets' theorem, for almost every $k$ each nonzero solution then grows or decays exponentially as $m\to+\infty$. The solution $f$ does neither. Hence $\gamma'(E)=0$, and (1) gives $\gamma(E)=\ln\lambda$ at this eigenvalue.

**Step 4: from eigenvalues to the whole spectrum.** Jitomirskaya's theorem states that for $\lambda>1$, Diophantine $b$ and almost every $\varphi$, the spectrum is pure point with exponentially decaying eigenfunctions. Diophantine means that the distance of $jb$ from the nearest integer is at least $c/j^r$ for all integers $j\geq1$, with some $c,r>0$. The $b$ of the question satisfies this with $r=1$, because it is a quadratic irrational.

Step 3 therefore applies to a set of eigenvalues that is dense in the spectrum. By the theorem of Bourgain and Jitomirskaya, $\gamma$ is a continuous function of $E$ for analytic potentials and irrational $b$. So $\gamma=\ln\lambda$ on the whole spectrum.

For $\lambda<1$, the dual chain has ratio $1/\lambda>1$ and thus $\gamma'=-\ln\lambda$. Relation (1) then gives $\gamma=-\ln\lambda+\ln\lambda=0$.

## Route 2: periodic approximants

Here neither the duality nor the density of states is used. Replace $b$ by a fraction $p/q$ in lowest terms, compute the exponent there, and let $p/q\to b$.

**Step 1: the phase enters the trace through one harmonic.** For $b=p/q$ the potential repeats after $q$ sites. Let $M(\varphi)=T_q\cdots T_1$ and $D(\varphi)=\operatorname{tr}M(\varphi)$.

Each $T_n$ contains $e^{\pm i\varphi}$ to first order, so $D$ has harmonics up to order $q$. Shifting $\varphi$ by $2\pi p/q$ permutes the factors cyclically and leaves the trace unchanged. As $p$ and $q$ have no common factor, $D$ has period $2\pi/q$. The harmonics $0$ and $\pm q$ are left.

The coefficient of $e^{iq\varphi}$ takes the term $-\lambda e^{i\theta_n}$ from every factor:

$$(-\lambda)^q\exp\Big(\frac{2\pi ip}{q}\sum_{n=1}^qn\Big)=(-1)^{q+p(q+1)}\lambda^q=-\lambda^q .$$

For odd $q$ the exponent of $-1$ is odd because $p(q+1)$ is even. For even $q$ it is odd because $p$ must be odd. The result is Chambers' relation,

$$D(\varphi)=D_0(E)-2\lambda^q\cos q\varphi . \tag{2}$$

**Step 2: the spectrum of the approximant.** By Floquet's theorem, $E$ belongs to the spectrum at phase $\varphi$ when $|D(\varphi)|\le2$. As $\varphi$ varies, $D$ covers the interval from $D_0-2\lambda^q$ to $D_0+2\lambda^q$. The union of the spectra over all phases is therefore

$$S_{p/q}=\{E:\ |D_0(E)|\le2+2\lambda^q\}.$$

**Step 3: bound the exponent from both sides.** Let $\rho(D)$ be the larger modulus among the eigenvalues of a $2\times2$ matrix with determinant 1 and real trace $D$. It equals 1 for $|D|\le2$ and $(|D|+\sqrt{D^2-4})/2$ otherwise. For a periodic chain,

$$\gamma_{p/q}(E)=\frac1q\int_0^{2\pi}\frac{d\varphi}{2\pi}\ln\rho(D(\varphi)).$$

On the unit circle $z=e^{ix}$ one has $|D-2\cos x|=|z^2-Dz+1|$. The roots of this polynomial are the two eigenvalues, so Jensen's formula gives

$$\ln\rho(D)=\int_0^{2\pi}\frac{dx}{2\pi}\ln|D-2\cos x| .$$

Scaling by $L>0$ yields, for real $A$,

$$\int_0^{2\pi}\frac{dy}{2\pi}\ln|A-2L\cos y|=\ln L+\ln\rho(A/L)\ \ge\ \ln L . \tag{3}$$

*Lower bound.* Insert (2) into the integral for $\ln\rho(D)$:

$$q\,\gamma_{p/q}=\int_0^{2\pi}\frac{dx}{2\pi}\int_0^{2\pi}\frac{d\varphi}{2\pi}\ln\left|D_0-2\cos x-2\lambda^q\cos q\varphi\right| .$$

Do the $\varphi$ integral first. By (3) with $L=\lambda^q$ it is at least $q\ln\lambda$ for each $x$. Since $\rho\ge1$, the exponent is also non-negative. Thus $\gamma_{p/q}\ge\max(0,\ln\lambda)$.

*Upper bound.* For $E$ in $S_{p/q}$, relation (2) gives $|D|\le2+4\lambda^q$. Because $\rho(D)\le\max(1,|D|)$,

$$\rho(D)\le2+4\lambda^q\le6\max(1,\lambda^q).$$

Together, for every $E$ in $S_{p/q}$,

$$0\le\gamma_{p/q}(E)-\max(0,\ln\lambda)\le\frac{\ln6}{q}. \tag{4}$$

The energy has dropped out up to a term of order $1/q$.

**Step 4: let the period grow.** Let $E$ lie in the spectrum for irrational $b$. For any $\delta>0$ there is a vector $\psi$ of finite support with $\lVert(H_b-E)\psi\rVert<\delta\lVert\psi\rVert$. On that finite support the potential of the approximant converges to the potential for $b$. So for $p/q$ close enough to $b$,

$$\lVert(H_{p/q}-E)\psi\rVert<2\delta\lVert\psi\rVert ,$$

and $S_{p/q}$ contains a point within $2\delta$ of $E$. Hence there are energies $E_q$ in $S_{p/q}$ with $E_q\to E$.

The Bourgain–Jitomirskaya theorem also states that $\gamma$ is jointly continuous in frequency and energy at every irrational frequency. Therefore $\gamma_{p/q}(E_q)\to\gamma(E)$. Since $q\to\infty$ as $p/q\to b$, (4) gives $\gamma(E)=\max(0,\ln\lambda)$, including $\lambda=1$.

**A check at short period.** If $\lambda>1$ and $|D_0|\le2\lambda^q-2$, then $|D_0-2\cos x|\le2\lambda^q$ for every $x$. The term $\ln\rho$ in (3) vanishes, and $\gamma_{p/q}=\ln\lambda$ already at finite $q$.

Take $p/q=3/5$, $E/t$ = 0.1 and the stronger gate setting. Then $D_0$ = 5.96, below the limit of 13.2. Integrating $\ln\rho$ of the five-matrix product over the phase gives an exponent of 0.4055 per site, and $\ln\lambda$ is 0.4055.

## Your two gate settings

The threshold $V=2t$ lies at 0.0400 meV for your assumed hopping.

| $V$ (meV) | $V/2t$ | $\gamma$ per dot | $a/\gamma$ |
|---|---|---|---|
| 0.06 | 1.50 | 0.405 | 197 nm |
| 0.03 | 0.750 | 0 | infinite |

The length $a/\gamma$ is the distance over which the typical transfer-matrix norm grows by a factor $e$. In the first row it corresponds to 2.47 dots, at every energy of the spectrum. These values belong to the model with the assumed parameters.

## What each route assumes

**Both routes** assume one electron, one orbital per dot, nearest-neighbour hopping of constant size, a pure cosine potential, an infinite chain and irrational $b$. Both use the Bourgain–Jitomirskaya continuity theorem. Route 1 needs continuity in $E$ at fixed $b$. Route 2 needs it jointly in $b$ and $E$.

**Route 1** further assumes:

- the Thouless formula for bounded ergodic potentials;
- Oseledets' theorem for the dual chain;
- localisation for $\lambda>1$, through Jitomirskaya's theorem, which restricts this route to Diophantine $b$;
- $V\neq2t$. At $V=2t$ the chain is its own dual, and (1) reduces to $\gamma=\gamma$.

**Route 2** further assumes Floquet's theorem and Jensen's formula. It needs no localised states and no Diophantine condition, so it covers every irrational $b$ and the point $V=2t$.

The cosine does its work differently in the two derivations. In Route 1 its two Fourier components become nearest-neighbour hopping in the dual chain. In Route 2 they limit the trace to harmonics of order $q$, which leaves the single phase-dependent term in (2).